# The Toroidal Moment of Polarization and the Curl of Electric Field: test program

```python
# Result under test: a polarization P(r) in an applied field E has coupling
# U = -integral P.E dV. For E = (1/2) C x r (uniform curl C) this is U = -G.C,
# with toroidal moment G = (1/2) integral r x P dV. Electrostatic fields have
# C = 0 and couple only to bound charge; a changing magnetic field gives
# C = -dB/dt. The disc example has an azimuthal polarization P_phi(r).
# SI units are used internally; engineering units appear in the output.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

e, eps0, mu0, c = const.e, const.epsilon_0, const.mu_0, const.c

# ---- General polarization in a box: exact moments against direct energy ----
X = sp.symbols("x y z", real=True)
x, y, z = X
limits = [(0, 1), (-1, 2), (sp.Rational(1, 2), sp.Rational(3, 2))]
P_poly = sp.Matrix([1 + 2*x*y - z, x**2 - 3*y + z*y, 2 - x*z + y**2])
E_center = sp.Matrix([2, -1, 3])
A = sp.Matrix([[1, 4, -2], [-3, 2, 5], [6, 1, -1]])
position = sp.Matrix(X)
E_poly = E_center + A*position


def box_integral(expression):
    result = sp.expand(expression)
    for variable, (low, high) in zip(X, limits):
        result = sp.integrate(result, (variable, low, high))
    return result


def curl(F):
    return sp.Matrix([sp.diff(F[2], y) - sp.diff(F[1], z),
                      sp.diff(F[0], z) - sp.diff(F[2], x),
                      sp.diff(F[1], x) - sp.diff(F[0], y)])


C_poly = curl(E_poly)
assert sp.simplify(curl(C_poly.cross(position)/2) - C_poly) == sp.zeros(3, 1)
S = (A + A.T)/2
dipole = P_poly.applyfunc(box_integral)


def toroidal(origin):
    return ((position - origin).cross(P_poly)/2).applyfunc(box_integral)


def moment_energy(origin):
    relative = position - origin
    energy = -dipole.dot(E_center + A*origin) - C_poly.dot(toroidal(origin))
    for i in range(3):
        for j in range(3):
            energy -= S[i, j]*box_integral(P_poly[i]*relative[j])
    return float(energy)


nodes, node_weights = np.polynomial.legendre.leggauss(5)
axes, axis_weights = [], []
for low, high in limits:
    low, high = float(low), float(high)
    axes.append((high + low)/2 + (high - low)/2*nodes)
    axis_weights.append((high - low)/2*node_weights)
mesh = np.meshgrid(*axes, indexing="ij")
box_weight = np.einsum("i,j,k->ijk", *axis_weights)
density = sp.lambdify(X, -P_poly.dot(E_poly), "numpy")
direct_energy = np.sum(box_weight*density(*mesh))
zero, shift = sp.zeros(3, 1), sp.Matrix([2, -1, 4])
for origin in (zero, shift):
    assert np.isclose(direct_energy, moment_energy(origin), rtol=1e-11)
assert toroidal(shift) == toroidal(zero) - shift.cross(dipole)/2

# ---- Disc example: rough inputs in the regime of lead titanate ----
Ps = 70e-2             # 70 uC/cm2 in C/m2
R, h, w = 8e-9, 4e-9, 2e-9
rim_field = 1e8        # 1 MV/cm in V/m
wave_field, frequency = 1e8, 1e12
temperature = 300.0
chi = 100.0            # rough lattice susceptibility
breakdown = 3e8        # rough thin-film breakdown field, V/m

# Cylindrical quadrature, split where the vortex core ends.
g, gw = np.polynomial.legendre.leggauss(20)
r_line = np.concatenate([w*(g + 1)/2, w + (R - w)*(g + 1)/2])
r_weight = np.concatenate([w*gw/2, (R - w)*gw/2])
n_angle = 128
angle = (2*np.pi*np.arange(n_angle)/n_angle)[None, :, None]
r = r_line[:, None, None]
gz, gzw = np.polynomial.legendre.leggauss(12)
zd = (h*gz/2)[None, None, :]
volume_weight = ((r_weight*r_line)[:, None, None]*(2*np.pi/n_angle)
                 * np.ones_like(angle)*(h*gzw/2)[None, None, :])
xd, yd = r*np.cos(angle), r*np.sin(angle)
P_phi = Ps*np.minimum(r/w, 1.0)
Px, Py = -P_phi*np.sin(angle), P_phi*np.cos(angle)


def integrate(values):
    return float(np.sum(values*volume_weight))


G = np.pi*h*Ps*(R**3/3 - w**3/12)
assert np.isclose(G, integrate((xd*Py - yd*Px)/2), rtol=1e-11)
volume = np.pi*R**2*h

# Rotational field of uniform curl, scaled to the chosen rim field.
C_rim = 2*rim_field/R
U_rim = -G*C_rim
assert np.isclose(U_rim, -integrate(Px*(-C_rim*yd/2) + Py*C_rim*xd/2),
                  rtol=1e-11)

# ---- Electrostatic field of two point charges outside the disc ----
sources = [(e, np.array([1.6*R, 0.3*R, 0.5*h])),
           (-2*e, np.array([-0.4*R, 1.7*R, -0.8*h]))]


def coulomb(px, py, pz):
    potential, fx, fy, fz = 0.0, 0.0, 0.0, 0.0
    for charge, site in sources:
        dx, dy, dz = px - site[0], py - site[1], pz - site[2]
        distance = np.sqrt(dx**2 + dy**2 + dz**2)
        factor = charge/(4*np.pi*eps0)
        potential = potential + factor/distance
        fx = fx + factor*dx/distance**3
        fy = fy + factor*dy/distance**3
        fz = fz + factor*dz/distance**3
    return potential, fx, fy, fz


step = 1e-3*R
gradient = np.zeros((3, 3))
for j in range(3):
    d = np.zeros(3)
    d[j] = step
    gradient[:, j] = (np.array(coulomb(*d)[1:])
                      - np.array(coulomb(*(-d))[1:]))/(2*step)
# Central differences have relative error of order (step/distance)^2.
assert np.linalg.norm(gradient - gradient.T) < 1e-5*np.linalg.norm(gradient)

phi, Ex, Ey, Ez = coulomb(xd, yd, zd)
static_density = Px*Ex + Py*Ey
static_scale = integrate(np.abs(static_density))
static_residual = abs(integrate(static_density))/static_scale
assert static_residual < 1e-10

# An asymmetric vortex has bound charge and a dipole tied to its sense.
a = 0.2
modulation = 1 + a*xd/R
asym_energy = -integrate(modulation*static_density)
bound_charge = P_phi*a*np.sin(angle)/R
assert np.isclose(asym_energy, integrate(phi*bound_charge), rtol=1e-8)
assert abs(asym_energy) > 1e-3*static_scale
asym_dipole = integrate(modulation*Py)
assert np.isclose(asym_dipole, a*G/R, rtol=1e-11)
assert np.isclose(integrate(modulation*(xd*Py - yd*Px)/2), G, rtol=1e-11)

# ---- Faraday field of a long solenoid, built from its current ----
B_rate = C_rim
coil_radius, coil_half_length = 3*R, 3000*R
coil_angle = 2*np.pi*np.arange(512)/512
separation = np.sqrt(coil_radius**2 + r_line[:, None]**2
                     - 2*coil_radius*r_line[:, None]*np.cos(coil_angle))
A_rate = (B_rate*coil_radius/(4*np.pi)
          * np.sum(np.cos(coil_angle)*2*np.arcsinh(coil_half_length/separation),
                   axis=1)*2*np.pi/512)
solenoid_energy = -integrate(P_phi*(-A_rate[:, None, None]))
# The finite coil length causes a relative error below one part in 10^5.
assert np.isclose(solenoid_energy, G*B_rate, rtol=1e-5)

# ---- Plane wave E_y = E0 sin(kx), with its node at the disc centre ----
k = 2*np.pi*frequency/c
C_wave = wave_field*k
U_wave = -G*C_wave
direct_wave = -integrate(Py*wave_field*np.sin(k*xd))
assert np.isclose(direct_wave, U_wave, rtol=1e-7)
deficit_coefficient = integrate(P_phi*r**3)/integrate(P_phi*r)/8
k_test = 0.2/R
test_ratio = integrate(Py*np.sin(k_test*xd))/(G*k_test)
# Terms of fourth order in k_test*R limit this comparison.
assert np.isclose(1 - test_ratio, deficit_coefficient*k_test**2, rtol=0.02)
wave_deficit = deficit_coefficient*k**2
a_equal = k*R
equal_dipole = integrate((1 + a_equal*xd/R)*Py)
assert np.isclose(equal_dipole*wave_field, G*C_wave, rtol=1e-8)

# ---- Sizes of neglected effects ----
# The uniform-field bound is for a spheroid with the disc's aspect ratio and
# volume, and it assumes a static, positive susceptibility.
induced_energy = eps0*chi*C_rim**2*np.pi*h*R**4/16
assert np.isclose(induced_energy,
                  integrate(eps0*chi*(C_rim*r/2)**2/2), rtol=1e-11)
induced_P = eps0*chi*rim_field
aspect = h/(2*R)
ecc = np.sqrt(1 - aspect**2)
N_axis = (1 - aspect*np.arcsin(ecc)/ecc)/ecc**2
N_plane = (1 - N_axis)/2
N_check = aspect/2*quad(lambda s: 1/((s + 1)**2*np.sqrt(s + aspect**2)),
                        0, np.inf)[0]
assert np.isclose(N_plane, N_check, rtol=1e-7)
uniform_second_order = eps0*volume*wave_field**2/(2*N_plane)
thermal = const.k*temperature
C_thermal = thermal/(2*G)

print("INPUTS (rough values, lead titanate regime)")
print(f"polarization Ps = {Ps*100:.1f} uC/cm2")
print(f"disc radius R = {R*1e9:.1f} nm")
print(f"disc thickness h = {h*1e9:.1f} nm")
print(f"core radius w = {w*1e9:.1f} nm")
print(f"temperature = {temperature:.0f} K")
print(f"lattice susceptibility chi = {chi:.0f}")
print(f"breakdown field, rough = {breakdown/1e8:.1f} MV/cm")
print("TOROIDAL MOMENT AND ROTATIONAL FIELD")
print(f"disc volume = {volume*1e27:.1f} nm3")
print(f"toroidal moment G = {G:.4e} C m2")
print(f"toroidal moment G = {G/e*1e18:.1f} e nm2")
print(f"chosen rim field = {rim_field/1e8:.2f} MV/cm")
print(f"required curl = {C_rim:.3e} V/m2")
print(f"required magnitude of dB/dt = {B_rate:.3e} T/s")
print(f"time to change B by 1 T at that rate = {1/B_rate:.3e} s")
print(f"coupling energy, G parallel to curl = {U_rim/e:.2f} eV")
print(f"energy difference of two senses = {2*G*C_rim/e:.2f} eV")
print("ELECTROSTATIC TESTS")
print(f"charge-free vortex residual below 1e-10: {static_residual < 1e-10}")
print(f"test asymmetry a = {a:.2f}")
print(f"asymmetric vortex dipole = {asym_dipole/e*1e9:.2f} e nm")
print(f"its energy in test-charge field = {asym_energy/e:.4f} eV")
print("FREE-SPACE WAVE")
print(f"wave frequency = {frequency/1e12:.2f} THz")
print(f"wave field amplitude = {wave_field/1e8:.2f} MV/cm")
print(f"wave magnetic amplitude = {wave_field/c:.4f} T")
print(f"wave curl amplitude = {C_wave:.4e} V/m2")
print(f"rotational rim field in wave = {C_wave*R/2/1e8:.3e} MV/cm")
print(f"required curl / wave curl = {C_rim/C_wave:.3e}")
print(f"wave coupling energy = {U_wave/e*1000:.3f} meV")
print(f"wave energy difference of senses = {2*G*C_wave/e*1000:.3f} meV")
print(f"thermal energy kT = {thermal/e*1000:.3f} meV")
print(f"curl for sense difference kT = {C_thermal:.3e} V/m2")
print(f"asymmetry for equal uniform coupling = {a_equal:.3e}")
print("NEGLECTED EFFECTS")
print(f"induced rim polarization = {induced_P*100:.2f} uC/cm2")
print(f"induced / spontaneous polarization = {induced_P/Ps:.4f}")
print(f"induced energy magnitude = {induced_energy/e:.2f} eV")
print(f"induced / linear energy = {induced_energy/abs(U_rim):.4f}")
print(f"rim field / breakdown field = {rim_field/breakdown:.3f}")
print(f"wave nonuniform-curl deficit = {wave_deficit:.3e}")
print(f"wave half period = {0.5/frequency*1e12:.3f} ps")
print(f"in-plane depolarization factor, spheroid = {N_plane:.4f}")
print(f"uniform-field second-order bound, spheroid = {uniform_second_order/e:.3f} eV")
print(f"that bound / wave toroidal energy = "
      f"{uniform_second_order/abs(U_wave):.1f}")
print("checks complete")
```

Running it gives:

```
INPUTS (rough values, lead titanate regime)
polarization Ps = 70.0 uC/cm2
disc radius R = 8.0 nm
disc thickness h = 4.0 nm
core radius w = 2.0 nm
temperature = 300 K
lattice susceptibility chi = 100
breakdown field, rough = 3.0 MV/cm
TOROIDAL MOMENT AND ROTATIONAL FIELD
disc volume = 804.2 nm3
toroidal moment G = 1.4954e-33 C m2
toroidal moment G = 9333.5 e nm2
chosen rim field = 1.00 MV/cm
required curl = 2.500e+16 V/m2
required magnitude of dB/dt = 2.500e+16 T/s
time to change B by 1 T at that rate = 4.000e-17 s
coupling energy, G parallel to curl = -233.34 eV
energy difference of two senses = 466.68 eV
ELECTROSTATIC TESTS
charge-free vortex residual below 1e-10: True
test asymmetry a = 0.20
asymmetric vortex dipole = 233.34 e nm
its energy in test-charge field = -2.8745 eV
FREE-SPACE WAVE
wave frequency = 1.00 THz
wave field amplitude = 1.00 MV/cm
wave magnetic amplitude = 0.3336 T
wave curl amplitude = 2.0958e+12 V/m2
rotational rim field in wave = 8.383e-05 MV/cm
required curl / wave curl = 1.193e+04
wave coupling energy = -19.562 meV
wave energy difference of senses = 39.123 meV
thermal energy kT = 25.852 meV
curl for sense difference kT = 1.385e+12 V/m2
asymmetry for equal uniform coupling = 1.677e-04
NEGLECTED EFFECTS
induced rim polarization = 8.85 uC/cm2
induced / spontaneous polarization = 0.1265
induced energy magnitude = 11.11 eV
induced / linear energy = 0.0476
rim field / breakdown field = 0.333
wave nonuniform-curl deficit = 2.116e-09
wave half period = 0.500 ps
in-plane depolarization factor, spheroid = 0.1482
uniform-field second-order bound, spheroid = 1.500 eV
that bound / wave toroidal energy = 76.7
checks complete
```
